# Do unequal copper and tin fluxes in Cu3Sn guarantee Kirkendall voids?: a numerical check

```python
"""
Result under test: in a Cu3Sn layer with unequal Cu and Sn diffusivities,
efficient vacancy sinks give lattice drift with almost no supersaturation.
For any placing of sinks, s = c_V/c_V,eq obeys s <= exp(a*M), where
  M = drop of the Cu chemical potential across the layer / kT,
  r = D_Sn/D_Cu,  a = 3(1-r)/(3+r).
x runs from the Cu6Sn5 side (0) to the Cu side (1), in units of thickness L.
ell = bulk sink length / L;  h = L / interface absorption length.
K = 0.75 D_Cu + 0.25 D_Sn (per atomic volume);  J_V = -(J_Cu + J_Sn).
beta = reduction of vacancy diffusion caused by fixed stoichiometry.
Material inputs are rough typical values, not measurements made here.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, quad, simpson
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs (SI units unless the name says otherwise) ----------
T = 423.0
L = 2.0e-6
D_cu = 3.0e-19
r = 0.05
g_cu3sn, g_cu6sn5 = -8.0e3, -7.2e3      # J per mole of atoms
omega = 1.44e-29
gamma = 1.0
gamma_interface = 0.5
kT = const.k * T
hour = 3600.0

# ---------- chemical potential drop: common tangent of two compounds ----------
composition = np.array([[3/4, 1/4], [6/11, 5/11]])
mu_cu, mu_sn = np.linalg.solve(composition, [g_cu3sn, g_cu6sn5])
mu_reaction = (20*g_cu3sn - 11*g_cu6sn5) / 9   # 9 Cu + Cu6Sn5 -> 5 Cu3Sn
assert abs(mu_cu/mu_reaction - 1) < 1e-10
M = -mu_cu / (const.R*T)
a = 3*(1-r)/(3+r)
beta = 16*r/((3+r)*(1+3*r))
K = 0.75 + 0.25*r                        # in units of D_Cu


def solve_layer(sink, h_left, h_right):
    """Solve the primary flux laws; unknowns m, ln(s), J_Cu, J_Sn."""
    x = np.linspace(0, 1, 301)
    y = None
    for drop in M*np.array([0.25, 0.5, 0.75, 1.0]):
        if y is None:
            y = np.array([-drop*(1-x), 0*x, 0*x - 0.75*drop,
                          0*x + 0.75*r*drop])

        def rhs(z, f):
            m, u, j_cu, j_sn = f
            s = np.exp(u)
            p = -j_cu/(0.75*s)
            q = j_sn/(0.25*r*s)
            loss = K*sink(z)*(s-1)
            return np.array([(p+q)/4, (q-3*p)/4, 0.75*loss, 0.25*loss])

        def ends(f0, f1):
            jv0, jv1 = -(f0[2]+f0[3]), -(f1[2]+f1[3])
            return np.array([f0[0]+drop, f1[0],
                             jv0 + K*h_left*(np.exp(f0[1])-1),
                             jv1 - K*h_right*(np.exp(f1[1])-1)])

        sol = solve_bvp(rhs, ends, x, y, tol=1e-7, max_nodes=20000)
        assert sol.success, sol.message
        x, y = sol.x, sol.y
    return sol


def closed_form(ell, h):
    """Excess at the Cu side and central J_V/K for equal interfaces."""
    delta = ell*np.sqrt(beta)
    half = 1/(2*delta)
    resistance = h + np.sqrt(beta)/ell/np.tanh(half)

    def mismatch(w):
        q = w*resistance
        j = q*(1+3*r)/a

        def pair(z):
            dev = w*np.sinh(z/delta)/np.sinh(half)
            return 2/(1-dev*dev)
        area = quad(pair, 0, 0.5, limit=200)[0]
        return j*area + (1-r)*np.log((1+w)/(1-w)) - (1+3*r)*M

    w = brentq(mismatch, 1e-10, 1-1e-6, xtol=1e-13)
    flux = w*resistance - beta*w/(delta*np.sinh(half))
    return w, flux


# ---------- four sink arrangements ----------
ell_good, ell_weak = 0.1e-6/L, 2.0e-6/L
h_good = L/10e-9
rows = []
for name, ell, h in [("A", ell_good, h_good), ("B", ell_good, 0.0),
                     ("C", ell_weak, 0.0)]:
    w, flux = closed_form(ell, h)
    sol = solve_layer(lambda z, e=ell: 0*z + 1/e**2, h, h)
    mid = sol.sol(0.5)
    assert abs(np.exp(sol.y[1, -1]) - 1 - w) < 1e-4*w + 1e-6
    assert abs(-(mid[2]+mid[3])/K - flux) < 1e-4*abs(flux) + 1e-6
    rows.append((name, 1+w, flux, -mid[2]/mid[3]))

blocked = solve_layer(lambda z: 0*z, 1.0, 0.0)
s_bound = np.exp(a*M)
mid = blocked.sol(0.5)
assert abs(np.exp(blocked.y[1, -1])/s_bound - 1) < 1e-5
assert abs(mid[2]+mid[3]) < 1e-6
rows.append(("D", np.exp(blocked.y[1, -1]), abs(mid[2]+mid[3])/K,
             -mid[2]/mid[3]))

# Efficient sinks: small excess, nearly full drift, unequal fluxes.
w_first = a*M/(h_good + np.sqrt(beta)/ell_good
               / np.tanh(1/(2*ell_good*np.sqrt(beta))))
assert abs(w_first/(rows[0][1]-1) - 1) < 0.02
assert rows[0][2]/(a*M) > 0.98 and rows[0][3] > 10

# The bound for uneven sinks and unequal interfaces.
uneven = [(lambda z: 200*np.exp(-((z-0.2)/0.1)**2), 0.0, 0.0),
          (lambda z: 50*np.exp(-((z-0.8)/0.1)**2), 5.0, 0.0),
          (lambda z: 5*(1+np.sin(12*z)), 0.2, 3.0)]
largest_uneven = 0.0
for sink, h0, h1 in uneven:
    sol = solve_layer(sink, h0, h1)
    assert np.all(sol.y[1] <= a*(sol.y[0]-sol.y[0, 0]) + 1e-6)
    largest_uneven = max(largest_uneven, np.exp(sol.y[1].max()))

# ---------- mean vacancy excess in a spherical grain of unit radius ----------
n = 400
radius = np.linspace(0, 1, n+1)
matrix = (np.diag(-2*np.ones(n-1)) + np.diag(np.ones(n-2), 1)
          + np.diag(np.ones(n-2), -1))*n**2
product = np.zeros(n+1)
product[1:-1] = np.linalg.solve(matrix, -radius[1:-1])
mean_excess = simpson(3*radius*product, x=radius)
assert abs(mean_excess - 1/15) < 1e-5
grain_size = 2*ell_good*L*np.sqrt(beta/mean_excess)

# ---------- lens-shaped void on an interface ----------


def shape(c):
    return (2-3*c+c**3)/2


def barrier(log_s, c):
    return 16*np.pi*gamma**3*omega**2*shape(c)/(3*(kT*log_s)**2)


c_clean = gamma_interface/(2*gamma)
log_bound = np.log(s_bound)
r_star = 2*gamma*omega/(kT*log_bound)


def void_energy(size):
    rad = size*1e-9
    area = 2*quad(lambda z: 2*np.pi*rad**2, c_clean, 1)[0]
    volume = 2*rad**3*quad(lambda z: np.pi*(1-z*z), c_clean, 1)[0]
    disc = np.pi*rad**2*(1-c_clean**2)
    return (gamma*area - gamma_interface*disc
            - kT*log_bound/omega*volume)/kT


top = minimize_scalar(lambda size: -void_energy(size),
                      bounds=(0.1, 5.0), method="bounded",
                      options={"xatol": 1e-9})
assert abs(-top.fun*kT/barrier(log_bound, c_clean) - 1) < 1e-6
assert abs(top.x*1e-9/r_star - 1) < 1e-4

# Generous attempts: 1 square micrometre of interface during 1000 h.
site_area = omega**(2/3)
sites = 1e-12/site_area
attach = s_bound*D_cu/site_area*4*np.pi*r_star**2/site_area
allowed = np.log(sites*attach*1000*hour)
log_needed = np.sqrt(barrier(1.0, c_clean)/(kT*allowed))
assert log_needed > log_bound
shape_needed = allowed*kT/barrier(log_bound, 0.0)
c_needed = brentq(lambda c: shape(c)-shape_needed, 0, 1)
adhesion_clean = 2*gamma - gamma_interface
adhesion_needed = 2*gamma*(1-c_needed)

# ---------- sizes of neglected effects ----------
stress_term = 100e6*omega/kT
# effective charge 10, resistivity 9e-8 ohm m, current density 1e8 A/m2
electromigration = 10*const.e*9e-8*1e8*L/kT
f_corr = 0.78
weights = np.array([0.75, 0.25*r])
onsager = (np.diag(weights) + (1-f_corr)/f_corr
           * np.outer(weights, weights)/weights.sum())
a_corr = (onsager @ np.array([1, -3])).sum()/onsager.sum()
assert abs(a_corr - a) < 1e-12
drift_factor = onsager.sum()/weights.sum()
m_cu, m_sn = 63.546, 118.710
v_before = 9*m_cu/8.96 + (6*m_cu+5*m_sn)/8.3
v_after = 5*(3*m_cu+m_sn)/8.9
shrinkage = 100*(1-v_after/v_before)
inter_flux = 0.1875*D_cu*(1+3*r)*M/L
growth = inter_flux*(1/(3/4-6/11) + 1/(1-3/4))
relax = 1e-4*4*L**2/(np.pi**2*beta*K*D_cu)
full_drift = K*D_cu*a*M/L

# ---------- printed numbers ----------
print(f"temperature: {T:.0f} K; kT: {kT/const.e:.4f} eV")
print(f"layer thickness: {L*1e6:.1f} um")
print(f"D_Cu (rough): {D_cu:.1e} m2/s; D_Sn/D_Cu (rough): {r:.2f}")
print(f"formation energy Cu3Sn (rough): {g_cu3sn/1e3:.1f} kJ/mol atoms")
print(f"formation energy Cu6Sn5 (rough): {g_cu6sn5/1e3:.1f} kJ/mol atoms")
print(f"Cu chemical potential at Cu6Sn5 side: {mu_cu/1e3:.2f} kJ/mol")
print(f"M: {M:.3f}; a: {a:.4f}; a*M: {a*M:.3f}; beta: {beta:.4f}")
print(f"upper bound of supersaturation ratio s: {s_bound:.2f}")
print(f"largest s in three uneven-sink tests: {largest_uneven:.2f}")
print(f"good bulk sink length: {ell_good*L*1e9:.0f} nm")
print(f"weak bulk sink length: {ell_weak*L*1e9:.0f} nm")
print(f"good interface absorption length: {L/h_good*1e9:.0f} nm")
print(f"grain size matching good bulk sinks: {grain_size*1e9:.0f} nm")
print(f"decay length for good bulk sinks: "
      f"{ell_good*L*np.sqrt(beta)*1e9:.0f} nm")
print(f"drift limit for perfect sinks: {full_drift*hour*1e9:.3f} nm/h")
print("A: good interfaces and grains; B: good grains only")
print("C: weak bulk sinks only; D: source at Sn side, no other sink")
for name, s, flux, ratio in rows:
    drift = K*D_cu*flux/L*hour*1e9
    pore = 2*gamma*omega/(kT*np.log(s))*1e9
    print(f"{name}: s at Cu side {s:.4f}; central drift {drift:.3f} nm/h; "
          f"|J_Cu/J_Sn| {ratio:.2f}; critical pore radius {pore:.1f} nm")
print(f"case A excess from first-order formula: {w_first:.5f}")
print(f"void thickness if all vacancies condensed, 100 h at fixed L: "
      f"{full_drift*100*hour*1e9:.0f} nm")
print(f"atomic volume (rough): {omega*1e27:.4f} nm3")
print(f"surface energy (rough): {gamma:.1f} J/m2")
print(f"clean interface energy (rough): {gamma_interface:.1f} J/m2")
print(f"clean-interface shape factor: {shape(c_clean):.3f}")
print(f"clean-interface barrier at the bound: "
      f"{barrier(log_bound, c_clean)/kT:.0f} kT")
print(f"clean-interface barrier in case A: "
      f"{barrier(np.log(rows[0][1]), c_clean)/kT:.2e} kT")
print(f"allowed barrier, one void per um2 in 1000 h: {allowed:.1f} kT")
print(f"needed ln(s) at clean interface: {log_needed:.1f}")
print(f"needed s at clean interface: {np.exp(log_needed):.1e}")
print(f"critical radius at needed s: "
      f"{2*gamma*omega/(kT*log_needed)*1e9:.2f} nm")
print(f"shape factor needed at the bound: {shape_needed:.4f}")
print(f"adhesion work, clean interface: {adhesion_clean:.2f} J/m2")
print(f"adhesion work permitting voids at the bound: "
      f"{adhesion_needed:.2f} J/m2")
print(f"neglected: 100 MPa tension, stress*volume/kT: {stress_term:.3f}")
print(f"neglected: electromigration at 1e4 A/cm2, energy/kT: "
      f"{electromigration:.4f}")
print(f"neglected: correlation factor {f_corr:.2f} multiplies drift by "
      f"{drift_factor:.2f}, exponent a unchanged")
print(f"neglected: reaction shrinkage (rough): {shrinkage:.1f} percent")
print(f"neglected: layer growth in 100 h, initial rate: "
      f"{growth*100*hour*1e9:.0f} nm")
print(f"neglected: vacancy relaxation, site fraction 1e-4: "
      f"{relax/hour:.2f} h")
print(f"bound if D_Sn = 0 and M is 20 percent larger: {np.exp(1.2*M):.1f}")
print("finished without a failed check")
```

It prints:

```
temperature: 423 K; kT: 0.0365 eV
layer thickness: 2.0 um
D_Cu (rough): 3.0e-19 m2/s; D_Sn/D_Cu (rough): 0.05
formation energy Cu3Sn (rough): -8.0 kJ/mol atoms
formation energy Cu6Sn5 (rough): -7.2 kJ/mol atoms
Cu chemical potential at Cu6Sn5 side: -8.98 kJ/mol
M: 2.553; a: 0.9344; a*M: 2.385; beta: 0.2281
upper bound of supersaturation ratio s: 10.86
largest s in three uneven-sink tests: 4.37
good bulk sink length: 100 nm
weak bulk sink length: 2000 nm
good interface absorption length: 10 nm
grain size matching good bulk sinks: 370 nm
decay length for good bulk sinks: 48 nm
drift limit for perfect sinks: 0.982 nm/h
A: good interfaces and grains; B: good grains only
C: weak bulk sinks only; D: source at Sn side, no other sink
A: s at Cu side 1.0113; central drift 0.975 nm/h; |J_Cu/J_Sn| 20.00; critical pore radius 438.9 nm
B: s at Cu side 1.2143; central drift 0.843 nm/h; |J_Cu/J_Sn| 20.00; critical pore radius 25.4 nm
C: s at Cu side 1.8076; central drift 0.076 nm/h; |J_Cu/J_Sn| 2.80; critical pore radius 8.3 nm
D: s at Cu side 10.8621; central drift 0.000 nm/h; |J_Cu/J_Sn| 1.00; critical pore radius 2.1 nm
case A excess from first-order formula: 0.01138
void thickness if all vacancies condensed, 100 h at fixed L: 98 nm
atomic volume (rough): 0.0144 nm3
surface energy (rough): 1.0 J/m2
clean interface energy (rough): 0.5 J/m2
clean-interface shape factor: 0.633
clean-interface barrier at the bound: 1940 kT
clean-interface barrier in case A: 8.74e+07 kT
allowed barrier, one void per um2 in 1000 h: 42.6 kT
needed ln(s) at clean interface: 16.1
needed s at clean interface: 9.9e+06
critical radius at needed s: 0.31 nm
shape factor needed at the bound: 0.0139
adhesion work, clean interface: 1.50 J/m2
adhesion work permitting voids at the bound: 0.20 J/m2
neglected: 100 MPa tension, stress*volume/kT: 0.247
neglected: electromigration at 1e4 A/cm2, energy/kT: 0.0049
neglected: correlation factor 0.78 multiplies drift by 1.28, exponent a unchanged
neglected: reaction shrinkage (rough): 4.1 percent
neglected: layer growth in 100 h, initial rate: 264 nm
neglected: vacancy relaxation, site fraction 1e-4: 0.86 h
bound if D_Sn = 0 and M is 20 percent larger: 21.4
finished without a failed check
```
